# Image stabilisation of a core hole in silica near silicon: a numerical check

```python
# Result under test: a core hole of charge +e in silica (permittivity EPS_OX),
# at distance d from a flat silicon half-space (permittivity EPS_SI), has energy
#   W = -e^2/(16 pi eps0 EPS_OX d) * (EPS_SI-EPS_OX)/(EPS_SI+EPS_OX)
# relative to a hole deep in silica. Lengths are in nm and energies in eV.
# Q is the wave number along the interface; COUL = e^2/(4 pi eps0) in eV nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded

COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
EPS_OX, EPS_SI = 2.1, 12.0
DIST, THICK = 0.5, 4.0


def image_energy(d, eps_ox=EPS_OX, eps_si=EPS_SI):
    return -COUL / (4 * eps_ox * d) * (eps_si - eps_ox) / (eps_si + eps_ox)


def film_energy(d, t):
    r = (EPS_OX - EPS_SI) / (EPS_OX + EPS_SI)
    s = (EPS_OX - 1) / (EPS_OX + 1)

    def integrand(q):
        top = (r * np.exp(-2*q*d) + s * np.exp(-2*q*(t-d))
               + 2*r*s*np.exp(-2*q*t))
        return top / (1 - r*s*np.exp(-2*q*t))
    return COUL / (2*EPS_OX) * quad(integrand, 0, 40, limit=300)[0]


# Finite-difference solution of the layered Poisson equation, no images used.
# Scaled coordinate u = Q*(z - d); silicon lies at u < -x, where x = Q*d.
# If vac_ratio is given, vacuum lies at u > vac_ratio*x (an odd integer).
def induced_response(x, vac_ratio=None):
    m = max(1, int(round(x / 0.01)))
    h = x / (m + 0.5)
    pad = int(np.ceil(15 / h))
    right = pad if vac_ratio is None else int(vac_ratio * (m + 0.5)) + pad
    idx = np.arange(-(m + pad), right + 1)
    u = idx * h
    eps = np.where(u < -x, EPS_SI, EPS_OX)
    if vac_ratio is not None:
        eps = np.where(u > vac_ratio * x, 1.0, eps)
    source = m + pad

    def solve(e):
        face = 2 * e[1:] * e[:-1] / (e[1:] + e[:-1])
        left_face = np.concatenate(([e[0]], face))
        right_face = np.concatenate((face, [e[-1]]))
        bands = np.zeros((3, len(e)))
        bands[0, 1:] = -face / h**2
        bands[1] = (left_face + right_face) / h**2 + e
        bands[2, :-1] = -face / h**2
        rhs = np.zeros(len(e))
        rhs[source] = 1 / h
        return solve_banded((1, 1), bands, rhs)

    ind = solve(eps.astype(float)) - solve(np.full(len(u), EPS_OX))
    slope = (ind[source + 1] - ind[source - 1]) / (2 * h)
    return ind[source], slope


def numerical_energy_force(d, vac_ratio=None):
    nodes, weights = np.polynomial.legendre.leggauss(12)
    energy, force = 0.0, 0.0
    for a, b in ((0, 0.5), (0.5, 3), (3, 9)):
        for y, w in zip(nodes, weights):
            x = 0.5 * (b - a) * y + 0.5 * (a + b)
            value, slope = induced_response(x, vac_ratio)
            energy += 0.5 * (b - a) * w * value
            force -= 0.5 * (b - a) * w * 2 * x * slope
    return COUL * energy / d, COUL * force / d**2


w_main = image_energy(DIST)
w_num, f_num = numerical_energy_force(DIST)
assert abs(w_num / w_main - 1) < 1e-3
assert 0.235 < -w_num < 0.245
# The force scales as 1/d^2, so the work done from far away is force*d.
assert abs(f_num * DIST / w_main - 1) < 1e-3

w_film = film_energy(DIST, THICK)
ratio = int(round((THICK - DIST) / DIST))
w_film_num, _ = numerical_energy_force(DIST, ratio)
assert abs(w_film_num / w_film - 1) < 2e-3
w_mid = film_energy(THICK / 2, THICK)
w_mid_num, _ = numerical_energy_force(THICK / 2, 1)
assert abs(w_mid_num - w_mid) < 2e-4

# Linear polarisation mode: half the interaction is repaid as deformation.
size, omega, g = 60, 1.0, 0.7
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
coupling = g * (lower + lower.T)
levels, states = np.linalg.eigh(omega * np.diag(np.arange(size)) + coupling)
interaction = states[:, 0] @ coupling @ states[:, 0]
assert abs(levels[0] + g**2 / omega) < 1e-9
assert abs(levels[0] / interaction - 0.5) < 1e-9

# Nonlocal screening by silicon valence electrons (32 per cubic cell).
# Specular surface: the polarisation is taken as curl-free, with zero normal
# component at the surface. The change in W depends strongly on this choice.
CELL = 0.543
n_val = 32 / CELL**3
bohr = sc.physical_constants['Bohr radius'][0] * 1e9
k_fermi = (3 * np.pi**2 * n_val)**(1 / 3)
q_tf = np.sqrt(4 * k_fermi / (np.pi * bohr))
kappa = q_tf * np.sqrt(EPS_SI / (EPS_SI - 1))


def eps_nonlocal(k):
    return 1 + 1 / (1 / (EPS_SI - 1) + (k / q_tf)**2)


def surf_nonlocal(q):
    return 1 / (1/EPS_SI + (1 - 1/EPS_SI) * q / np.sqrt(q**2 + kappa**2))


# Free carriers in silicon, if they could follow the hole.
# Linear Debye screening gives at most a rough size here: the potential energy
# of a carrier at the surface nearest the hole is about 16 kT, and a half-sphere
# of one Debye length holds only about half a carrier on average.
DOPING_CM3, TEMP = 1e17, 300.0
n_car = DOPING_CM3 * 1e6
k_debye = 1e-9 * np.sqrt(n_car * sc.e**2
                         / (sc.epsilon_0 * EPS_SI * sc.k * TEMP))


def eps_carrier(k):
    return EPS_SI * (1 + (k_debye / k)**2)


def surf_carrier(q):
    return EPS_SI * np.sqrt(q**2 + k_debye**2) / q


def surf_by_integral(q, eps_of_k):
    # kz = q*tan(angle) maps the infinite range to a finite one
    val = quad(lambda a: 1 / eps_of_k(q / np.cos(a)), 0, np.pi / 2,
               limit=300, epsabs=1e-11)[0]
    return np.pi / (2 * val)


for q_test in (0.1, 1.0, 5.0):
    for closed, bulk in ((surf_nonlocal, eps_nonlocal),
                         (surf_carrier, eps_carrier)):
        assert abs(surf_by_integral(q_test, bulk)/closed(q_test) - 1) < 1e-6


def energy_from_surface(surface):
    def integrand(q):
        e = surface(q)
        return (e - EPS_OX) / (e + EPS_OX) * np.exp(-2 * q * DIST)
    return -COUL / (2*EPS_OX) * quad(integrand, 0, 40, limit=300)[0]


w_nonlocal = energy_from_surface(surf_nonlocal)
w_carrier = energy_from_surface(surf_carrier)
assert w_main < w_nonlocal < 0
assert w_carrier < w_main

EPS_OX_STATIC = 3.9
w_static = image_energy(DIST, eps_ox=EPS_OX_STATIC)
w_metal = -COUL / (4 * EPS_OX * DIST)
assert w_metal < w_carrier
FIELD_MV_CM = 1.0
field_shift = FIELD_MV_CM * 1e8 * DIST * 1e-9
plasmon_val = sc.hbar / sc.e * np.sqrt(n_val * 1e27 * sc.e**2
                                     / (sc.epsilon_0 * sc.m_e))
MASS = 0.26
plasmon_car = sc.hbar / sc.e * np.sqrt(
    n_car * sc.e**2 / (sc.epsilon_0 * EPS_SI * MASS * sc.m_e))


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


show('silica electronic permittivity', EPS_OX, digits=1)
show('silicon electronic permittivity', EPS_SI, digits=1)
show('hole distance d', DIST, 'nm', 2)
show('e^2/(4 pi eps0)', COUL, 'eV nm')
show('reflection factor', (EPS_SI-EPS_OX)/(EPS_SI+EPS_OX))
show('image charge / e', (EPS_OX-EPS_SI)/(EPS_OX+EPS_SI))
show('ideal-metal energy', w_metal, 'eV')
show('induced potential at hole', 2 * w_main, 'V')
show('image energy W, formula', w_main, 'eV')
show('image energy W, finite differences', w_num, 'eV')
show('force on hole, finite differences', f_num, 'eV/nm')
show('force times d', f_num * DIST, 'eV')
show('oscillator energy / interaction', levels[0] / interaction)
show('W at 0.4 nm', image_energy(0.4), 'eV')
show('W at 0.6 nm', image_energy(0.6), 'eV')
show('W at 1.0 nm', image_energy(1.0), 'eV')
show('W at 2.0 nm', image_energy(2.0), 'eV')
show('oxide film thickness', THICK, 'nm', 1)
show('film energy at d', w_film, 'eV')
show('film energy at d, finite differences', w_film_num, 'eV')
show('film energy at mid-film', w_mid, 'eV')
show('film energy at mid-film, finite differences', w_mid_num, 'eV')
show('film energy, d minus mid-film', w_film - w_mid, 'eV')
show('silicon cubic cell edge', CELL, 'nm', 3)
show('silicon valence density', n_val, 'nm^-3', 1)
show('Thomas-Fermi wave number q', q_tf, 'nm^-1', 2)
show('kappa', kappa, 'nm^-1', 2)
show('nonlocal surface permittivity at Q=1/nm', surf_nonlocal(1.0), '', 2)
show('W with nonlocal silicon, specular surface', w_nonlocal, 'eV')
show('change from nonlocal silicon, specular surface', w_nonlocal - w_main, 'eV')
show('static silica permittivity', EPS_OX_STATIC, digits=1)
show('W if silica ions followed', w_static, 'eV')
print(f'carrier density: {DOPING_CM3:.1e} cm^-3')
show('temperature', TEMP, 'K', 0)
show('carrier Debye length', 1 / k_debye, 'nm', 2)
show('W if carriers followed, rough linear estimate', w_carrier, 'eV')
show('change if carriers followed, rough linear estimate', 1000*(w_carrier-w_main), 'meV', 2)
show('valence plasmon energy', plasmon_val, 'eV', 2)
show('carrier effective mass / electron mass', MASS, '', 2)
show('carrier plasmon energy', 1000 * plasmon_car, 'meV', 2)
show('oxide field', FIELD_MV_CM, 'MV/cm', 1)
show('field shift over d', field_shift, 'eV')
print('tests ok')
```

Printed output:

```
silica electronic permittivity: 2.1
silicon electronic permittivity: 12.0
hole distance d: 0.50 nm
e^2/(4 pi eps0): 1.4400 eV nm
reflection factor: 0.7021
image charge / e: -0.7021
ideal-metal energy: -0.3428 eV
induced potential at hole: -0.4814 V
image energy W, formula: -0.2407 eV
image energy W, finite differences: -0.2407 eV
force on hole, finite differences: -0.4815 eV/nm
force times d: -0.2407 eV
oscillator energy / interaction: 0.5000
W at 0.4 nm: -0.3009 eV
W at 0.6 nm: -0.2006 eV
W at 1.0 nm: -0.1204 eV
W at 2.0 nm: -0.0602 eV
oxide film thickness: 4.0 nm
film energy at d: -0.2382 eV
film energy at d, finite differences: -0.2382 eV
film energy at mid-film: -0.0467 eV
film energy at mid-film, finite differences: -0.0467 eV
film energy, d minus mid-film: -0.1916 eV
silicon cubic cell edge: 0.543 nm
silicon valence density: 199.9 nm^-3
Thomas-Fermi wave number q: 20.86 nm^-1
kappa: 21.79 nm^-1
nonlocal surface permittivity at Q=1/nm: 7.98
W with nonlocal silicon, specular surface: -0.2025 eV
change from nonlocal silicon, specular surface: 0.0383 eV
static silica permittivity: 3.9
W if silica ions followed: -0.0940 eV
carrier density: 1.0e+17 cm^-3
temperature: 300 K
carrier Debye length: 13.09 nm
W if carriers followed, rough linear estimate: -0.2470 eV
change if carriers followed, rough linear estimate: -6.27 meV
valence plasmon energy: 16.60 eV
carrier effective mass / electron mass: 0.26
carrier plasmon energy: 6.65 meV
oxide field: 1.0 MV/cm
field shift over d: 0.0500 eV
tests ok
```
